# Sputtered alloys: why the Auger composition is not the top-layer composition: a numerical check

```python
"""
Result under test: the Auger composition of a sputtered alloy A-B is a depth
average, not the composition of the outermost layer. A segregated top layer,
richer in A than the bulk, can give a reading poorer in A than the bulk.

Symbols
  cb, c1, c2 : fraction of A in the bulk, the outermost and the second layer
  q          : transmission of one layer, exp(-d/(escape length*cos(angle)))
  beta       : share of the sputtering weight that belongs to the second layer
  r          : component sputtering yield of A over that of B
  K          : odds of A in layer 1 over odds of A in layer 2, under the beam
  rho        : factor by which the depletion shrinks from layer to layer
  s          : sputter-weighted composition (1-beta)*c1 + beta*c2
Parameters are rough round values in the regime of Cu-Ni under keV argon,
except r = 1, which is a simplification. With beta = 0.2 and K = 10 the top
layer is richer in A than the bulk only for r below about 1.39. This limit
shifts with beta, and the r of real Cu-Ni may lie on either side of it.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, linprog

base = dict(cb=0.5, d=0.205, lam_low=0.45, lam_high=1.3, angle=42.0,
            mix=2.0, beta=0.2, r=1.0, K=10.0)
temperature = 300.0
kT = constants.k * temperature / constants.e


def transmission(d, lam, angle):
    return np.exp(-d / (lam * np.cos(np.radians(angle))))


def sputter_average(cb, r):
    odds = cb / (r * (1 - cb))
    return odds / (1 + odds)


def top_two_layers(s, K, beta):
    b = (1 - beta) * K + beta - s * (K - 1)
    c2 = 2 * s / (b + np.sqrt(b * b + 4 * beta * (K - 1) * s))
    return K * c2 / (1 + (K - 1) * c2), c2


def reading(c1, c2, cb, rho, q):
    return cb + (1 - q) * ((c1 - cb) + q * (c2 - cb) / (1 - q * rho))


def evaluate(**changes):
    p = {**base, **changes}
    s = sputter_average(p["cb"], p["r"])
    c1, c2 = top_two_layers(s, p["K"], p["beta"])
    rho = np.exp(-p["d"] / p["mix"])
    out = [reading(c1, c2, p["cb"], rho,
                   transmission(p["d"], p[name], p["angle"]))
           for name in ("lam_low", "lam_high")]
    return c1, c2, out[0], out[1]


def slab_weights(d, lam, angle, n):
    """Signal share of n layers and of all matter below, by quadrature."""
    length = lam * np.cos(np.radians(angle))

    def emitted(z):
        return np.exp(-z / length)
    parts = [quad(emitted, i * d, (i + 1) * d)[0] for i in range(n)]
    # depth measured in escape lengths keeps the last integral well scaled
    rest = length * quad(lambda u: np.exp(-u), n * d / length, np.inf)[0]
    parts = np.array(parts + [rest])
    return parts / parts.sum()


def erode(start, cb, r, beta, K_bare, k, D, times):
    """Time-dependent layers: sputtering, recession, mixing, segregation.

    The mixing rate D is the same at every depth. A real keV beam mixes only
    the top few nanometres, which changes the deep tail of the profile and
    shortens the approach to the steady state.
    """
    g1, g2 = 1 - beta, beta

    def rate(t, c):
        loss1 = g1 * (r * c[0] + 1 - c[0])
        loss2 = g2 * (r * c[1] + 1 - c[1])
        V = loss1 + loss2
        below = np.append(c[1:], cb)
        mixing_up = D * (below - c)
        seg = k * (K_bare * c[1] * (1 - c[0]) - c[0] * (1 - c[1]))
        dc = V * (below - c) + mixing_up
        dc[1:] -= mixing_up[:-1]
        dc[0] = -g1 * r * c[0] + loss1 * c[1] + mixing_up[0] + seg
        dc[1] = (-g2 * r * c[1] - loss1 * c[1] + V * c[2]
                 + mixing_up[1] - mixing_up[0] - seg)
        return dc
    sol = solve_ivp(rate, (0, times[-1]), start, method="BDF",
                    t_eval=times, rtol=1e-8, atol=1e-10)
    assert sol.success
    return sol.y


cb, d, beta, K = (base[x] for x in ("cb", "d", "beta", "K"))
angle = base["angle"]
lams = (base["lam_low"], base["lam_high"])
rho = np.exp(-d / base["mix"])
s = sputter_average(cb, base["r"])
c1, c2, C_low, C_high = evaluate()
readings = np.array([C_low, C_high])
qs = np.array([transmission(d, lam, angle) for lam in lams])

# Readings from depth integrals, for the full profile and the two-layer one
n_layers = 160
weights = [slab_weights(d, lam, angle, n_layers) for lam in lams]
tail = cb + (c2 - cb) * rho ** np.arange(n_layers - 1)
profile = np.concatenate([[c1], tail, [cb]])
measured = np.array([w @ profile for w in weights])
assert np.allclose(measured, readings, atol=1e-7)
two_layer_profile = np.full(n_layers + 1, c2)
two_layer_profile[0] = c1
two_layer = np.array([w @ two_layer_profile for w in weights])
assert np.allclose(two_layer, s - (qs - beta) * (c1 - c2), atol=1e-7)

# Range of top-layer compositions allowed by one reading
ranges = []
for w, q, C in zip(weights, qs, readings):
    found = []
    for sign in (1, -1):
        cost = np.zeros(len(w))
        cost[0] = sign
        res = linprog(cost, A_eq=w[None, :], b_eq=[C], bounds=(0, 1))
        assert res.success
        found.append(res.x[0])
    expected = [max(0, (C - q) / (1 - q)), min(1, C / (1 - q))]
    assert np.allclose(found, expected, atol=1e-6)
    ranges.append(found)

# Rate model started from the uniform alloy must reach the example's profile
D = rho / (1 - rho)
k_exchange = 1.0
K_bare = K + (1 - beta + D) * (c1 - c2) / (k_exchange * c2 * (1 - c1))
times = np.arange(0.0, 1001.0)
uniform = np.full(n_layers, cb)
history = erode(uniform, cb, 1.0, beta, K_bare, k_exchange, D, times)
assert np.allclose(history[:, -1], profile[:-1], atol=1e-5)
assert K_bare > K
signal = weights[1][:-1] @ history + weights[1][-1] * cb
late = np.nonzero(abs(signal - C_high) > 0.01)[0][-1] + 1
removed_nm = times[late] * d

# Unequal yields with segregation: flux law, quadratic and geometric tail
r_test = 1.3
end = erode(uniform, cb, r_test, beta, 50.0, k_exchange, D, times)[:, -1]
s_end = (1 - beta) * end[0] + beta * end[1]
assert abs(s_end - sputter_average(cb, r_test)) < 1e-5
K_end = end[0] / (1 - end[0]) / (end[1] / (1 - end[1]))
assert np.allclose(top_two_layers(sputter_average(cb, r_test), K_end, beta),
                   end[:2], atol=1e-5)
V_end = r_test * s_end + 1 - s_end
ratios = (end[2:20] - cb) / (end[1:19] - cb)
assert np.allclose(ratios, D / (V_end + D), atol=1e-4)

# Without segregation and with equal yields an initial depletion must vanish
depleted = uniform.copy()
depleted[:10] = 0.2
flat = erode(depleted, cb, 1.0, beta, 1.0, k_exchange, D, times)[:, -1]
assert np.max(abs(flat - cb)) < 1e-5
# Without segregation, unequal yields must deplete the top layer itself
pref = erode(uniform, cb, r_test, beta, 1.0, k_exchange, D, times)[:, -1]
assert pref[0] < cb and pref[0] < pref[1]

# Emission angle at which the reading equals the bulk composition
q_star = beta / (1 - beta * (1 - rho))
mask_angles = []
for lam in lams:
    predicted = np.degrees(np.arccos(d / (lam * np.log(1 / q_star))))
    for K_try in (3.0, K, 30.0):
        a, b = top_two_layers(s, K_try, beta)
        trial = np.concatenate(
            [[a], cb + (b - cb) * rho ** np.arange(n_layers - 1), [cb]])

        def excess(theta):
            return slab_weights(d, lam, theta, n_layers) @ trial - cb
        root = brentq(excess, 42.0, 88.0, xtol=1e-7)
        assert abs(root - predicted) < 1e-3
    mask_angles.append(predicted)
assert c1 > cb > C_low > C_high

# Two lines: recover the top layer from the depth-integrated readings
def invert(assumed_mix):
    ratio = np.exp(-d / assumed_mix)
    M = np.column_stack([1 - qs, (1 - qs) * qs / (1 - qs * ratio)])
    return cb + np.linalg.solve(M, measured - cb), np.linalg.inv(M)


recovered, inverse = invert(base["mix"])
assert np.allclose(recovered, [c1, c2], atol=1e-5)
noise = 0.02
c1_error = noise * np.linalg.norm(inverse[0])
M2 = np.column_stack([1 - qs, qs])
c1_two_layer = np.linalg.solve(M2, measured)[0]

# Sizes of neglected effects
energy_A, energy_B = 920.0, 850.0
lam_B = lams[1] * (energy_B / energy_A) ** 0.75
x_A = C_high
x_B = 1 - reading(c1, c2, cb, rho, transmission(d, lam_B, angle))
C_unequal = x_A / (x_A + x_B)
odds_high = 1.05 * C_high / (1 - C_high)
C_matrix = odds_high / (1 + odds_high)
variants = [
    ("escape lengths -20%", dict(lam_low=0.8 * lams[0], lam_high=0.8 * lams[1])),
    ("escape lengths +20%", dict(lam_low=1.2 * lams[0], lam_high=1.2 * lams[1])),
    ("mixing depth 1 nm", dict(mix=1.0)),
    ("mixing depth 4 nm", dict(mix=4.0)),
    ("beta 0.1", dict(beta=0.1)),
    ("beta 0.3", dict(beta=0.3)),
    ("K 5", dict(K=5.0)),
    ("K 20", dict(K=20.0)),
    ("yield ratio r 1.3", dict(r=1.3)),
]

print("INPUTS (rough round values, Cu-Ni regime except r, A = Cu)")
print(f"bulk fraction cb = {cb:.2f}; yield ratio r = {base['r']:.1f}")
print(f"layer spacing d = {d:.3f} nm; emission angle = {angle:.0f} deg")
print(f"escape lengths: low line {lams[0]:.2f} nm, high line {lams[1]:.2f} nm")
print(f"mixing depth = {base['mix']:.1f} nm; beta = {beta:.1f}; K = {K:.0f}")
print(f"temperature = {temperature:.0f} K; kT = {kT:.5f} eV")
print("LAYERS AND READINGS (fractions of A)")
print(f"one-layer transmission q: low {qs[0]:.4f}, high {qs[1]:.4f}")
print(f"top-layer weight 1-q: low {1-qs[0]:.4f}, high {1-qs[1]:.4f}")
print(f"depletion factor per layer rho = {rho:.4f}")
print(f"sputter-weighted composition s = {s:.4f}")
print(f"top layer c1 = {c1:.4f}; second layer c2 = {c2:.4f}")
print(f"two-layer model reading: low {two_layer[0]:.4f}, high {two_layer[1]:.4f}")
print(f"full-profile reading: low {C_low:.4f}, high {C_high:.4f}")
for name, C, span in zip(("low", "high"), readings, ranges):
    false_r = cb / (1 - cb) / (C / (1 - C))
    print(f"{name} line: false yield ratio = {false_r:.3f}")
    print(f"{name} line alone allows c1 from {abs(span[0]):.3f} to {span[1]:.3f}")
print("MASKING AND APPROACH TO STEADY STATE")
print(f"masking transmission q* = {q_star:.4f}")
print(f"masking angle: low {mask_angles[0]:.2f}, high {mask_angles[1]:.2f} deg")
print(f"mixing rate D = {D:.3f} per removed layer")
print(f"exchange rate k = {k_exchange:.1f} per removed layer")
print(f"bare segregation ratio K_bare = {K_bare:.1f}")
print(f"kT ln K = {kT*np.log(K):.4f} eV; kT ln K_bare = {kT*np.log(K_bare):.4f} eV")
print(f"removed until high reading settles within 0.01: {removed_nm:.1f} nm")
print(f"no segregation, r = 1: largest |c-cb| = {np.max(abs(flat-cb)):.1e}")
print(f"no segregation, r = {r_test}: c1 = {pref[0]:.4f}, c2 = {pref[1]:.4f}")
print("TWO-LINE INVERSION")
print(f"mixing depth known: c1 = {recovered[0]:.4f}, c2 = {recovered[1]:.4f}")
print(f"error of c1 for reading errors of {noise:.2f}: {c1_error:.3f}")
print(f"two-layer inversion: c1 = {c1_two_layer:.4f}")
for wrong in (1.0, 4.0):
    print(f"mixing depth assumed {wrong:.0f} nm: c1 = {invert(wrong)[0][0]:.4f}")
print("SENSITIVITY (all other inputs held, K too): c1, c2, low reading, high reading")
for label, change in variants:
    values = evaluate(**change)
    assert values[3] < values[0] and values[2] < values[0]
    print(f"{label}: " + ", ".join(f"{v:.3f}" for v in values))
print(f"line energies {energy_A:.0f} and {energy_B:.0f} eV: high {C_unequal:.4f}")
print(f"matrix factor error 5%: high {C_matrix:.4f}")
print("checks complete")
```

Output:

```
INPUTS (rough round values, Cu-Ni regime except r, A = Cu)
bulk fraction cb = 0.50; yield ratio r = 1.0
layer spacing d = 0.205 nm; emission angle = 42 deg
escape lengths: low line 0.45 nm, high line 1.30 nm
mixing depth = 2.0 nm; beta = 0.2; K = 10
temperature = 300 K; kT = 0.02585 eV
LAYERS AND READINGS (fractions of A)
one-layer transmission q: low 0.5417, high 0.8088
top-layer weight 1-q: low 0.4583, high 0.1912
depletion factor per layer rho = 0.9026
sputter-weighted composition s = 0.5000
top layer c1 = 0.5932; second layer c2 = 0.1273
two-layer model reading: low 0.3408, high 0.2163
full-profile reading: low 0.3616, high 0.3043
low line: false yield ratio = 1.765
low line alone allows c1 from 0.000 to 0.789
high line: false yield ratio = 2.286
high line alone allows c1 from 0.000 to 1.000
MASKING AND APPROACH TO STEADY STATE
masking transmission q* = 0.2040
masking angle: low 73.35, high 84.31 deg
mixing rate D = 9.265 per removed layer
exchange rate k = 1.0 per removed layer
bare segregation ratio K_bare = 100.6
kT ln K = 0.0595 eV; kT ln K_bare = 0.1192 eV
removed until high reading settles within 0.01: 9.2 nm
no segregation, r = 1: largest |c-cb| = 2.1e-10
no segregation, r = 1.3: c1 = 0.4337, c2 = 0.4390
TWO-LINE INVERSION
mixing depth known: c1 = 0.5932, c2 = 0.1273
error of c1 for reading errors of 0.02: 0.089
two-layer inversion: c1 = 0.4779
mixing depth assumed 1 nm: c1 = 0.6973
mixing depth assumed 4 nm: c1 = 0.5370
SENSITIVITY (all other inputs held, K too): c1, c2, low reading, high reading
escape lengths -20%: 0.593, 0.127, 0.390, 0.305
escape lengths +20%: 0.593, 0.127, 0.342, 0.307
mixing depth 1 nm: 0.593, 0.127, 0.377, 0.349
mixing depth 4 nm: 0.593, 0.127, 0.352, 0.269
beta 0.1: 0.544, 0.106, 0.329, 0.283
beta 0.3: 0.648, 0.155, 0.400, 0.331
K 5: 0.572, 0.211, 0.393, 0.348
K 20: 0.607, 0.072, 0.341, 0.275
yield ratio r 1.3: 0.519, 0.097, 0.313, 0.273
line energies 920 and 850 eV: high 0.3042
matrix factor error 5%: high 0.3148
checks complete
```
